# Lateral overgrowth, recess and gap closure

A film that nucleates on SiO₂ lines and nowhere on the passivated surface between them can still cover that surface, because the film grows on itself, sideways as well as upward. A model with five sites gives the overhang, the thickness at which neighbouring films meet, and the height of the seam they leave. A bound on path lengths then shows that these five sites give the same profile as the full cross-section.

## Geometry and growth rule

The system is a model of TiO₂ atomic layer deposition on a periodic array of long, straight SiO₂ lines, described in the cross-section normal to the lines. The lateral coordinate is $x$ and the vertical coordinate is $y$.

The top of each line, called the pad, is flat, has width $w$ and lies at $y=0$. Between two pads stands a passivated strip of width $g$, with vertical walls and a flat top at $y=d\ge 0$. Thus $d$ is the recess of the pads and $g$ is the non-growth gap. One strip is centred on $x=0$, and $z=y-d$ is the height above its top. The *open space* is everything outside the lines and strips, together with their surfaces.

Growth follows three premises.

1. **Perfect selectivity.** The film starts on the whole pad in the first cycle. It does not nucleate on the top or the walls of a strip.
2. **Saturated, isotropic growth.** Each cycle adds every point that can be reached from a pad or from the existing film by a path in the open space of length at most $\gamma$. The growth per cycle $\gamma$ is the same in every place, direction and cycle, so a passivated surface neither pins nor speeds up a film edge that runs along it.
3. **No rearrangement.** Neither the substrate nor the deposited film is etched, flows or shrinks.

Let $D(Q)$ be the length of the shortest path in the open space from any pad to a point $Q$. A path of length at most $N\gamma$ can be cut into $N$ pieces of length at most $\gamma$, and $N$ such pieces join into a path of length at most $N\gamma$. After $N$ cycles, therefore, $Q$ lies in the film if and only if

$$D(Q)\le h,\qquad h=N\gamma. \tag{1}$$

On an unbounded pad $D=y$, so $h$ is the blanket thickness. We treat $h$ as a continuous variable, which the cycles sample at multiples of $\gamma$.

## The five-site model

Keep five sites of the cross-section:

- two **feet** $F_\pm$ at $x=\pm g/2$, $y=0$, where the pads meet the walls of the strip;
- two **rims** $R_\pm$ at $x=\pm g/2$, $y=d$, the upper corners of the strip;
- one movable **target** $Q$ on or above the strip, with $|x|\le g/2$ and $z\ge 0$.

Growth starts at the feet and travels along four straight links, from each foot to its rim and from each rim to the target. The two routes to the target have the lengths

$$L_\pm=d+\sqrt{\left(\frac g2\mp x\right)^2+z^2}. \tag{2}$$

The model replaces $D$ in (1) by the shorter of the two, so the target is covered when $\min(L_+,L_-)\le h$. For $d=0$ each foot coincides with its rim and three sites remain.

### Overhang

For $h<d$ both routes are longer than $h$, and the top of the strip is bare. For $h\ge d$, define $r=h-d$. The condition $L_\pm\le h$ becomes

$$\left(\frac g2\mp x\right)^2+z^2\le r^2. \tag{3}$$

Each rim acts as a point source that switches on at $h=d$ and spreads a quarter disc of radius $r$ over the strip. The disc reaches farthest at $z=0$. The overhang $u$, measured horizontally from the rim, and the width $b$ of the strip top that remains open are

$$u=h-d,\qquad b=g-2(h-d), \tag{4}$$

from $h=d$ until the two discs touch.

The rim sites are needed whenever $d>0$. A straight link from a foot to a target on the strip top would pass through the strip, which premise 2 excludes. It would give an overhang $\sqrt{h^2-d^2}$, whose square exceeds $(h-d)^2$ by $2d(h-d)$.

### Gap closure

On the strip top the shorter route has length $d+g/2-|x|$. This is largest at $x=0$, so the middle of the strip is covered last. It is covered at the closure thickness

$$h_c=d+\frac g2, \tag{5}$$

where the open width in (4) reaches zero. The gap closes in the first cycle for which $N\ge h_c/\gamma$. An increase of the recess raises $h_c$ by the same amount. An increase of the gap raises it by half as much, because two fronts share the distance.

### Seam and groove

The seam is the set of covered points that both fronts reach at the same thickness. The condition $L_+=L_-$ puts it in the plane $x=0$. Its upper end satisfies $d+\sqrt{g^2/4+z^2}=h$, so the seam height above the strip top is

$$z_s=\sqrt{(h-d)^2-\frac{g^2}{4}},\qquad h\ge h_c. \tag{6}$$

Measured from the pad level, the seam ends at $d+z_s$. At fixed $x$ both route lengths increase with $z$, so the covered part of each vertical column is a single interval that starts on the strip top. The films therefore join from the bottom upward and enclose no void.

After closure the film surface over the strip consists of two arcs,

$$z(x)=\sqrt{r^2-\left(\frac g2-|x|\right)^2}. \tag{7}$$

They stand at height $r$ above the rims and at height $z_s$ in the middle, which leaves a groove of depth

$$\delta=r-z_s=\frac{g^2/4}{r+z_s}. \tag{8}$$

The second form follows from $r^2-z_s^2=g^2/4$. The depth is $g/2$ at closure and decreases as the film grows. It stays positive at every finite thickness, and the product $r\delta$ tends to $g^2/8$ as $r\to\infty$.

At the seam, the arcs (7) have slopes $\pm g/(2z_s)$. The full opening angle $\psi$ of the groove thus obeys $\tan(\psi/2)=2z_s/g$. Combining this with (6) and its derivative gives

$$\cos\frac\psi2=\frac{g}{2r},\qquad \frac{dz_s}{dh}=\frac{r}{z_s}=\frac{1}{\sin(\psi/2)}. \tag{9}$$

The groove opens from $\psi=0$ at closure. For $h>h_c$ its tip rises faster than the blanket film thickens, although each front advances along its own normal at the blanket rate.

## Comparison with the full cross-section

In the full cross-section a path may start anywhere on any pad and may take any shape in the open space. Consider such a path to a target on or above the central strip, and let $M$ be the point where it first reaches the level $y=d$.

Below that level the open space consists of the recesses, so $M$ lies in the mouth of a recess and $|x_M|\ge g/2$. For $d=0$, $M$ is the starting point and the same inequality holds. The two parts of the path can now be bounded separately.

- From the pad to $M$ the path gains the height $d$, so its length is at least $d$.
- From $M$ to $Q$ it gains the height $z$ and moves sideways by $|x_M-x|\ge g/2-|x|$, so its length is at least $\sqrt{(g/2-|x|)^2+z^2}$.

The sum of the two bounds is the shorter route length of (2), which gives $D\ge\min(L_+,L_-)$. That route runs up a wall and then above the strip, so it is itself an allowed path, which gives $D\le\min(L_+,L_-)$. Hence

$$D(Q)=\min(L_+,L_-). \tag{10}$$

The five-site model is therefore exact over the strip. The remaining pad points and the more distant lines supply no shorter path, and the pad width $w$ drops out.

Above a pad, the vertical path is allowed and no path is shorter than the height it gains, so $D=y$. The film there has a flat top at $y=h$. For $h>d$ this top lies at $z=r$ and joins the arcs with a horizontal tangent.

The general statement follows, under premises 1 to 3, for flat pads and flat-topped strips with vertical passivated walls:

> A film of blanket thickness $h$ on a pad recessed by $d$ overhangs each edge by $h-d$ once $h>d$. Equal neighbouring films meet across a gap $g$ at $h=d+g/2$. Their seam then has the height (6) above the passivated top, which for $d=0$ is $\sqrt{h^2-g^2/4}$.

Over the strip, $h$ and $d$ enter through their difference. A recess thus delays the whole sequence of profiles by $d/\gamma$ cycles and leaves their shapes unchanged.

## A numerical example

Take a gap of 20 nm and compare flush pads, $d=0$, with pads recessed by 5 nm. The growth per cycle is an assumed 0.05 nm. The numbers below describe this model and are not measured properties of TiO₂.

By (5), the flush pattern closes at 10.0 nm, after 200 cycles. The recessed pattern closes at 15.0 nm, after 300 cycles. Equations (4) and (6) give the table, with all lengths in nm.

| $h$ | Cycles | Flush: open width | Flush: seam height | Recessed: overhang | Recessed: open width | Recessed: seam height |
|---|---|---|---|---|---|---|
| 4 | 80 | 12.0 | none | none | 20.0 | none |
| 8 | 160 | 4.0 | none | 3.0 | 14.0 | none |
| 12 | 240 | closed | 6.6 | 7.0 | 6.0 | none |
| 18 | 360 | closed | 15.0 | films joined | closed | 8.3 |
| 30 | 600 | closed | 28.3 | films joined | closed | 22.9 |

At $h$ = 12 nm the flush films have joined, while the recessed films are still 6.0 nm apart. The straight link through the strip would give an overhang of 10.9 nm at this thickness. That is more than half the gap and would wrongly predict closure.

At one growth increment beyond closure, $h=h_c+\gamma$, equation (6) gives $z_s=\sqrt{g\gamma+\gamma^2}$. The seam is then already 1.00 nm high, or 20 times the growth per cycle.

For the recessed pattern at $h$ = 18 nm, equations (8) and (9) give a groove 4.69 nm deep with an opening angle of 79°. At $h$ = 30 nm the depth has fallen to 2.09 nm and the angle has widened to 133°.

## Consequences for pattern design

### Recess needed to keep a gap open

To keep an open width of at least $b_{\min}$, with $0<b_{\min}\le g$, equation (4) requires

$$d\ge h-\frac{g-b_{\min}}{2}.$$

A film of 12 nm that must leave 14 nm of the gap open needs a recess of at least 9.0 nm. The flat film top stands $h-d$ above the strip, which equals the overhang. The protrusion above the passivated surface is therefore limited to $(g-b_{\min})/2$, here 3.0 nm, whatever the recess.

### Selectivity limit without nucleation

Let $\theta$ be the covered fraction of the strip top in plan view. With the pads fully covered, define the selectivity as $S=(1-\theta)/(1+\theta)$. For $d\le h\le h_c$, equation (4) gives $\theta=2(h-d)/g$, so $S$ falls from 1 to 0 although no nucleus forms on the strip. A requirement $S\ge S_0$, with $0<S_0<1$, limits the thickness to

$$h\le d+\frac g2\,\frac{1-S_0}{1+S_0}.$$

For $S_0$ = 0.9 the limit is 0.53 nm on flush pads and 5.53 nm on the recessed pads.

### Thickness needed to level the groove

Inserting $z_s=r-\delta$ into $r^2-z_s^2=g^2/4$ and solving for $r$ gives the thickness at which the groove has a chosen depth $\delta$, with $0<\delta\le g/2$:

$$h=d+\frac{g^2}{8\delta}+\frac\delta2.$$

A groove depth of 1 nm on the recessed pattern takes 55.5 nm of film, or 1110 cycles.

### Unequal recesses

Let a single pair of pads lie at depths $d_-$ (left) and $d_+$ (right) below the same strip top, with $|d_+-d_-|<g$. The path bound applies to each pad separately, so (2) holds with $d_\pm$ in place of $d$. On the strip top the routes have lengths $d_\pm+g/2\mp x$. Setting them equal gives the place and thickness of closure:

$$x_c=\frac{d_+-d_-}{2},\qquad h_c=\frac{d_++d_-}{2}+\frac g2.$$

The mean recess sets the closure thickness, and the meeting point moves toward the deeper pad by half the difference in depth. With $d_-$ = 5 nm and $d_+$ = 8 nm, the films meet at $h$ = 16.5 nm, at a point 1.5 nm to the right of the middle of the strip.